**Threshold spread from independent metal-gate grains**

For gates much larger than a grain, the program tests σ_VT = (s/q)√(a_eff/A), where s is the work-function standard deviation, q the elementary charge, A the gate area and a_eff = ⟨a²⟩/⟨a⟩ the area-weighted mean of the grain area a. It asserts the fixed-map variance by enumerating all orientation patterns of ten unequal grains. It also asserts that simulated Voronoi grain maps agree within 3% with the two-point integral for six gates from 5 × 5 to 120 × 120 nm. The slope of ln σ_VT against ln A is −0.491 between 60 and 120 nm gates but −0.335 between 5 and 15 nm gates, where the large-gate law fails. For a 30 × 60 nm gate the law gives 13.07 mV and the edge-corrected formula 12.37 mV. Further assertions cover the smoothing by the gate stack, against finite differences, and the first-order channel weights, against a conductance network. With full fluctuations and a source-drain barrier, the network gives 17.7 mV, compared with 13.5 mV for the area averages of the same 400 devices.

## Program and output

```python
"""Threshold-voltage spread from independent metal-grain work functions.

Result under test: sigma_VT = (s/q) sqrt(a_eff/A) for gates much larger
than a grain, with s the work-function standard deviation, A = L*W the gate
area and a_eff = <a^2>/<a> the area-weighted mean grain area.
p(r) is the probability that two points a distance r apart share a grain.
Lengths are in nm, potentials and work functions/q in mV unless noted.
"""
import itertools
import numpy as np
from scipy import constants, fft, integrate, linalg, sparse, spatial

rng = np.random.default_rng(12)

# ---------- inputs (rough typical values) ----------
phi_high, phi_low, prob_high = 4.6, 4.4, 0.6      # eV, eV, probability
mean_grain = 25.0                                 # nm^2
L, W, temperature = 30.0, 60.0, 300.0             # nm, nm, K
t_hfo2, t_sio2, t_si, t_box = 2.0, 0.8, 6.0, 25.0  # nm
e_hfo2, e_sio2, e_si = 20.0, 3.9, 11.7            # relative permittivities
contact_potential = 400.0                         # mV, contact to channel
kT = 1e3 * constants.k * temperature / constants.e  # mV

phi_mean = prob_high * phi_high + (1 - prob_high) * phi_low
dev_high = 1e3 * (phi_high - phi_mean)
dev_low = 1e3 * (phi_low - phi_mean)
s = 1e3 * (phi_high - phi_low) * np.sqrt(prob_high * (1 - prob_high))

# ---------- fixed grain map: enumerate every orientation pattern ----------
fractions = rng.random(10) + 0.1
fractions /= fractions.sum()
first = second = 0.0
for pattern in itertools.product((True, False), repeat=10):
    pattern = np.array(pattern)
    chance = np.prod(np.where(pattern, prob_high, 1 - prob_high))
    shift = np.sum(fractions * np.where(pattern, dev_high, dev_low))
    first += chance * shift
    second += chance * shift**2
sigma_enumerated = np.sqrt(second - first**2)
sigma_fractions = s * np.sqrt(np.sum(fractions**2))
assert abs(sigma_enumerated / sigma_fractions - 1) < 1e-10

# ---------- same-grain probability of random Voronoi grains ----------
# Unit mean grain area. The nucleus sits at polar position (R, angle) from
# the first point; no other nucleus may lie in the union of two discs.
r_unit = np.linspace(0.0, 4.0, 161)
dR, dang = 4.0 / 200, np.pi / 120
R = ((np.arange(200) + 0.5) * dR)[:, None]
ang = ((np.arange(120) + 0.5) * dang)[None, :]
p_table = []
for r in r_unit:
    R2sq = R**2 + r**2 - 2 * R * r * np.cos(ang)
    ang2 = np.arctan2(R * np.sin(ang), r - R * np.cos(ang))
    lens = (R**2 * (ang - np.sin(ang) * np.cos(ang))
            + R2sq * (ang2 - np.sin(ang2) * np.cos(ang2)))
    union = np.pi * (R**2 + R2sq) - lens
    p_table.append(2 * np.sum(R * np.exp(-union)) * dR * dang)
p_table = np.array(p_table)
assert abs(p_table[0] - 1) < 2e-3
r_nm = r_unit * np.sqrt(mean_grain)
a_eff = integrate.simpson(2 * np.pi * r_nm * p_table, x=r_nm)
r1 = integrate.simpson(2 * np.pi * r_nm**2 * p_table, x=r_nm) / a_eff
r2 = integrate.simpson(2 * np.pi * r_nm**3 * p_table, x=r_nm) / a_eff


def uniform_overlap(u, size):
    return np.clip(1 - u / size, 0, None) / size


def sigma_quadrature(length, width, overlap_x=None):
    """Spread in mV from the two-point integral over separations."""
    step = 0.1
    u = np.arange(step / 2, r_nm[-1], step)
    along = uniform_overlap(u, length) if overlap_x is None else overlap_x(u)
    across = uniform_overlap(u, width)
    p = np.interp(np.hypot(u[:, None], u[None, :]), r_nm, p_table, right=0)
    return s * np.sqrt(4 * step**2 * (along @ p @ across))


def sigma_law(length, width):
    return s * np.sqrt(a_eff / (length * width))


edge_factor = 1 - 2 * r1 / np.pi * (1 / L + 1 / W) + r2 / (np.pi * L * W)
sigma_edge = sigma_law(L, W) * np.sqrt(edge_factor)
assert abs(sigma_edge / sigma_quadrature(L, W) - 1) < 3e-3

# ---------- simulated grain map, cut into gates ----------
side, pixel = 600.0, 0.5
n_pix = int(side / pixel)
n_grains = int(side**2 / mean_grain)
nuclei = rng.random((n_grains, 2)) * side
centre = (np.arange(n_pix) + 0.5) * pixel
points = np.stack(np.meshgrid(centre, centre, indexing="ij"), -1)
tree = spatial.cKDTree(nuclei, boxsize=side)
grain = tree.query(points.reshape(-1, 2))[1].reshape(n_pix, n_pix)
areas = np.bincount(grain.ravel(), minlength=n_grains) * pixel**2
a_eff_map = np.mean(areas**2) / np.mean(areas)
assert abs(a_eff_map / a_eff - 1) < 0.03   # finite number of grains

n_draws = 500
dphi = np.where(rng.random((n_grains, n_draws)) < prob_high,
                dev_high, dev_low).astype(np.float32)


def sigma_simulated(length, width, weight_x=None):
    """RMS weighted work-function shift over all gates and all draws."""
    a, b = round(length / pixel), round(width / pixel)
    weight_x = np.full(a, 1.0 / a) if weight_x is None else weight_x
    i = np.arange(n_pix)
    gate = (i // a)[:, None] * (n_pix // b) + (i // b)[None, :]
    weight = np.tile(weight_x, n_pix // a)[:, None] * np.full(n_pix, 1 / b)
    matrix = sparse.coo_matrix(
        (weight.ravel().astype(np.float32), (gate.ravel(), grain.ravel())),
        shape=((n_pix // a) * (n_pix // b), n_grains)).tocsr()
    return np.sqrt(np.mean((matrix @ dphi).astype(float)**2))


gates = [(5, 5), (15, 15), (30, 30), (30, 60), (60, 60), (120, 120)]
rows = []
for length, width in gates:
    row = (sigma_simulated(length, width), sigma_quadrature(length, width),
           sigma_law(length, width))
    assert abs(row[0] / row[1] - 1) < 0.03   # sampling error of the map
    rows.append(row)
assert abs(rows[-1][0] / rows[-1][2] - 1) < 0.05  # edge term plus sampling
assert rows[0][2] > s > rows[0][0]    # the law breaks down for tiny gates
slope_large = np.log(rows[5][0] / rows[4][0]) / np.log(4)
slope_small = np.log(rows[1][0] / rows[0][0]) / np.log(9)
assert abs(slope_large + 0.5) < 0.03  # remaining edge term plus sampling
assert slope_small > -0.45

# ---------- electrostatic smoothing by the gate stack ----------


def input_admittance(below, eps, thick, k):
    t = np.tanh(k * thick)
    return eps * k * (below + eps * k * t) / (eps * k + below * t)


def stack_transfer(k):
    """Front-interface potential per unit gate potential, wavenumber k."""
    y = e_sio2 * k / np.tanh(k * t_box)
    y = input_admittance(y, e_si, t_si, k)
    factor = 1 / (np.cosh(k * t_sio2)
                  + y / (e_sio2 * k) * np.sinh(k * t_sio2))
    y = input_admittance(y, e_sio2, t_sio2, k)
    return factor / (np.cosh(k * t_hfo2)
                     + y / (e_hfo2 * k) * np.sinh(k * t_hfo2))


eot = t_sio2 + t_hfo2 * e_sio2 / e_hfo2
c_front = e_sio2 / eot
c_back = 1 / (t_si / e_si + t_box / e_sio2)
slope_factor = 1 + c_back / c_front
assert abs(slope_factor * stack_transfer(1e-5) - 1) < 1e-5

h, k_test = 0.05, 0.6
layers = [(t_hfo2, e_hfo2), (t_sio2, e_sio2), (t_si, e_si), (t_box, e_sio2)]
eps_cell = np.concatenate([np.full(round(t / h), e) for t, e in layers])
pair = eps_cell[:-1] + eps_cell[1:]
laplace = np.diag(pair / h + k_test**2 * h * pair / 2)
laplace -= np.diag(eps_cell[1:-1] / h, 1) + np.diag(eps_cell[1:-1] / h, -1)
source = np.zeros(len(pair))
source[0] = eps_cell[0] / h
front = round((t_hfo2 + t_sio2) / h) - 1
psi_front = np.linalg.solve(laplace, source)[front]
assert abs(psi_front / stack_transfer(k_test) - 1) < 2e-3

# ---------- subthreshold channel as a conductance network ----------


def log_conductance(log_g):
    """Log of source-drain conductance; axis 0 runs from source to drain."""
    g = np.exp(log_g)
    nx, ny = g.shape
    along = 2 * g[1:] * g[:-1] / (g[1:] + g[:-1])
    across = 2 * g[:, 1:] * g[:, :-1] / (g[:, 1:] + g[:, :-1])
    diag, off_x, off_y, rhs = (np.zeros_like(g) for _ in range(4))
    diag[:-1] += along
    diag[1:] += along
    diag[:, :-1] += across
    diag[:, 1:] += across
    diag[0] += 2 * g[0]
    diag[-1] += 2 * g[-1]
    off_x[:-1] = -along
    off_y[:, :-1] = -across
    rhs[0] = 2 * g[0]
    band = np.zeros((nx + 1, nx * ny))
    band[0] = diag.T.ravel()
    band[1] = off_x.T.ravel()
    band[nx] = off_y.T.ravel()
    v = linalg.solveh_banded(band, rhs.T.ravel(), lower=True)
    v = v.reshape(ny, nx).T
    m = nx // 2
    return np.log(np.sum(along[m] * (v[m] - v[m + 1])))


decay = np.sqrt(e_si / e_sio2 * t_si * eot)


def barrier_log_g(x):
    return (contact_potential / kT * np.cosh((x - L / 2) / decay)
            / np.cosh(L / (2 * decay)))


def barrier_weight(step):
    x = (np.arange(round(L / step)) + 0.5) * step
    w = np.exp(-barrier_log_g(x))
    return w / w.sum()


# Spread with the barrier-top weight: two-point integral against simulation
fine = 0.1
w_fine = barrier_weight(fine)
auto = np.correlate(w_fine, w_fine, "full")[len(w_fine) - 1:] / fine
lags = np.arange(len(auto)) * fine
sigma_barrier = sigma_quadrature(
    L, W, lambda u: np.interp(u, lags, auto, right=0))
sigma_barrier_sim = sigma_simulated(L, W, barrier_weight(pixel))
assert abs(sigma_barrier_sim / sigma_barrier - 1) < 0.03
active_length = 1 / (np.sum(w_fine**2) / fine)

# Individual devices on 1 nm cells, mirror boundaries for the smoothing
nx, ny = int(L), int(W)
kx = np.pi * np.arange(nx) / L
ky = np.pi * np.arange(ny) / W
k_grid = np.maximum(np.hypot(kx[:, None], ky[None, :]), 1e-6)
kernel = slope_factor * stack_transfer(k_grid)
devices = []
for draw in range(2):
    sheet = dphi[:, draw].astype(float)[grain]
    sheet = sheet.reshape(600, 2, 600, 2).mean(axis=(1, 3))
    tiles = sheet.reshape(600 // nx, nx, 600 // ny, ny).swapaxes(1, 2)
    devices.append(tiles.reshape(-1, nx, ny))
devices = np.concatenate(devices)
smooth = fft.idctn(kernel * fft.dctn(devices, axes=(1, 2), norm="ortho"),
                   axes=(1, 2), norm="ortho")
area_mean = devices.mean(axis=(1, 2))
sigma_smooth = np.sqrt(np.mean(smooth**2))

n_kT = slope_factor * kT
x_cell = np.arange(nx) + 0.5
flat = np.zeros((nx, ny))
hump = flat + barrier_log_g(x_cell)[:, None]
w_cell = barrier_weight(1.0)

# Small fluctuations: numerical derivative against the predicted weights
small = 0.01
for dev, mean in zip(smooth[:6], area_mean[:6]):
    for base, predicted in ((flat, mean), (hump, w_cell @ dev.mean(axis=1))):
        up = log_conductance(base - small * dev / n_kT)
        down = log_conductance(base + small * dev / n_kT)
        response = -n_kT * (up - down) / (2 * small)
        assert abs(response - predicted) < 0.05

# Full fluctuations
base_flat, base_hump = log_conductance(flat), log_conductance(hump)
shift_flat = np.array([-n_kT * (log_conductance(flat - d / n_kT) - base_flat)
                       for d in smooth])
shift_hump = np.array([-n_kT * (log_conductance(hump - d / n_kT) - base_hump)
                       for d in smooth])
correlation = np.corrcoef(shift_flat, area_mean)[0, 1]
assert correlation > 0.8

# ---------- output ----------
print(f"Work functions: {phi_high:.1f} and {phi_low:.1f} eV")
print(f"Probability of the higher one: {prob_high:.1f}")
print(f"Mean work function: {phi_mean:.2f} eV")
print(f"Work-function standard deviation s: {s:.1f} meV")
print(f"Ten-grain test, enumerated sigma: {sigma_enumerated:.3f} mV")
print(f"Ten-grain test, area-fraction formula: {sigma_fractions:.3f} mV")
print(f"Mean grain area: {mean_grain:.1f} nm^2")
print(f"a_eff from p(r): {a_eff:.2f} nm^2")
print(f"a_eff / mean grain area: {a_eff / mean_grain:.3f}")
print(f"a_eff from simulated map: {a_eff_map:.2f} nm^2")
print(f"Grains in simulated map: {n_grains}")
print(f"Orientation draws per map: {n_draws}")
print(f"Moment r1: {r1:.3f} nm")
print(f"Moment r2: {r2:.3f} nm^2")
print(f"Gate L, W, A: {L:.0f} nm, {W:.0f} nm, {L * W:.0f} nm^2")
print(f"Mean number of grain areas in gate: {L * W / mean_grain:.0f}")
print(f"Large-gate law, sigma_VT: {sigma_law(L, W):.2f} mV")
print(f"Edge factor on variance: {edge_factor:.4f}")
print(f"Edge-corrected sigma_VT: {sigma_edge:.2f} mV")
print(f"Area coefficient: {s * np.sqrt(a_eff):.1f} mV nm")
print(f"Area coefficient: {s * np.sqrt(a_eff) * 1e-3:.3f} mV um")
print("Gate (nm x nm): sigma simulated, two-point integral, law (mV)")
for (length, width), row in zip(gates, rows):
    print(f"  {length} x {width}: {row[0]:.2f}, {row[1]:.2f}, {row[2]:.2f}")
print(f"Log slope of sigma vs area, 5 to 15 nm gates: {slope_small:.3f}")
print(f"Log slope of sigma vs area, 60 to 120 nm gates: {slope_large:.3f}")
print(f"Temperature: {temperature:.0f} K; kT/q: {kT:.2f} mV")
print(f"HfO2, SiO2 thickness: {t_hfo2:.1f}, {t_sio2:.1f} nm")
print(f"Si film, buried oxide thickness: {t_si:.1f}, {t_box:.1f} nm")
print(f"Permittivities HfO2, SiO2, Si: {e_hfo2}, {e_sio2}, {e_si}")
print(f"Equivalent oxide thickness: {eot:.2f} nm")
print(f"Subthreshold slope factor n: {slope_factor:.3f}")
print(f"n kT/q: {n_kT:.2f} mV")
print(f"Local spread after smoothing: {sigma_smooth:.1f} mV")
print(f"Network devices: {len(devices)}")
print(f"Same devices, sigma of area mean: {area_mean.std():.2f} mV")
print(f"Network, uniform channel, sigma: {shift_flat.std():.2f} mV")
print(f"Network minus area mean, average: "
      f"{np.mean(shift_flat - area_mean):.2f} mV")
print(f"Correlation of network shift and area mean: {correlation:.3f}")
print(f"Contact-to-channel potential: {contact_potential:.0f} mV")
print(f"Barrier decay length: {decay:.2f} nm")
print(f"Effective active length at barrier top: {active_length:.1f} nm")
print(f"Barrier-weighted sigma, two-point: {sigma_barrier:.2f} mV")
print(f"Barrier-weighted sigma, simulated: {sigma_barrier_sim:.2f} mV")
print(f"Network with barrier, sigma: {shift_hump.std():.2f} mV")
print(f"Network with barrier, average shift: {shift_hump.mean():.2f} mV")
print("OK")
```

It prints:

```
Work functions: 4.6 and 4.4 eV
Probability of the higher one: 0.6
Mean work function: 4.52 eV
Work-function standard deviation s: 98.0 meV
Ten-grain test, enumerated sigma: 35.490 mV
Ten-grain test, area-fraction formula: 35.490 mV
Mean grain area: 25.0 nm^2
a_eff from p(r): 32.01 nm^2
a_eff / mean grain area: 1.280
a_eff from simulated map: 31.92 nm^2
Grains in simulated map: 14400
Orientation draws per map: 500
Moment r1: 3.315 nm
Moment r2: 14.372 nm^2
Gate L, W, A: 30 nm, 60 nm, 1800 nm^2
Mean number of grain areas in gate: 72
Large-gate law, sigma_VT: 13.07 mV
Edge factor on variance: 0.8970
Edge-corrected sigma_VT: 12.37 mV
Area coefficient: 554.3 mV nm
Area coefficient: 0.554 mV um
Gate (nm x nm): sigma simulated, two-point integral, law (mV)
  5 x 5: 66.27, 66.06, 110.86
  15 x 15: 31.75, 31.77, 36.95
  30 x 30: 17.14, 17.18, 18.48
  30 x 60: 12.34, 12.38, 13.07
  60 x 60: 8.90, 8.91, 9.24
  120 x 120: 4.50, 4.54, 4.62
Log slope of sigma vs area, 5 to 15 nm gates: -0.335
Log slope of sigma vs area, 60 to 120 nm gates: -0.491
Temperature: 300 K; kT/q: 25.85 mV
HfO2, SiO2 thickness: 2.0, 0.8 nm
Si film, buried oxide thickness: 6.0, 25.0 nm
Permittivities HfO2, SiO2, Si: 20.0, 3.9, 11.7
Equivalent oxide thickness: 1.19 nm
Subthreshold slope factor n: 1.044
n kT/q: 26.99 mV
Local spread after smoothing: 35.7 mV
Network devices: 400
Same devices, sigma of area mean: 13.49 mV
Network, uniform channel, sigma: 15.26 mV
Network minus area mean, average: -2.38 mV
Correlation of network shift and area mean: 0.937
Contact-to-channel potential: 400 mV
Barrier decay length: 4.63 nm
Effective active length at barrier top: 13.3 nm
Barrier-weighted sigma, two-point: 18.24 mV
Barrier-weighted sigma, simulated: 18.17 mV
Network with barrier, sigma: 17.73 mV
Network with barrier, average shift: -6.67 mV
OK
```
